# Why migrating vacancies in oxygen-rich silicon form VO rather than divacancies: a numerical check

```python
"""
Result under test: in oxygen-rich irradiated silicon, migrating vacancies V
end mainly as vacancy-oxygen pairs VO, not as divacancies V2.
  steady generation G : V2/VO = R_VV*G / (4 pi R_O^2 D O^2), for N << O and an
                        exposure much longer than the vacancy lifetime
  any dose history    : V2/N <= (R_VV/R_O) * N / (2 O), within rate equations
                        with constant capture coefficients; faster capture at
                        early times can push a sudden release slightly above it
  pair born r apart   : p = (R_VV/r) exp(-(r-R_VV)/L), L = (4 pi R_O O)^(-1/2)
Symbols: O oxygen density, N migrating vacancies per volume, D vacancy
diffusivity, R_O and R_VV capture radii, p chance that the two vacancies meet
before oxygen captures either. Densities in cm^-3, radii in nm, energies in eV.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)
NM = 1e-7                      # one nm in cm
kB = const.k / const.e         # eV/K

# ---------------- inputs ----------------
T = 300.0
oxygen = 1e18
flux, yield_per_cm, exposure = 1e13, 0.1, 1000.0
R_O, R_VV = 0.5, 0.8
D0, E_mig = 1e-3, 0.45
pair_fraction, birth_sep = 0.10, 3.0

G = flux * yield_per_cm
N = G * exposure


def diffusivity(temp, barrier=E_mig):
    return D0 * np.exp(-barrier / (kB * temp))


D = diffusivity(T)
K_O = 4 * np.pi * R_O * NM * D
K_VV = 4 * np.pi * R_VV * NM * D
tau = 1 / (K_O * oxygen)
oxygen_nm = oxygen * NM**3
L = 1 / np.sqrt(4 * np.pi * R_O * oxygen_nm)


def steady_ratio(ox, diff=D):
    return R_VV * G / (4 * np.pi * R_O**2 * NM * diff * ox**2)


def meet_probability(r):
    return R_VV / r * np.exp(-(r - R_VV) / L)


# ---------------- random walks among explicit oxygen atoms ----------------
# A diffusing point leaves a trap-free sphere uniformly over its surface,
# after a mean time radius^2/(2*dimension*D). Times below are in nm^2/D.
n_traps = 4000
box = (n_traps / oxygen_nm) ** (1 / 3)
tree = cKDTree(rng.random((n_traps, 3)) * box, boxsize=box)
SHELL = 0.005                  # nm, contact tolerance


def directions(n, dim):
    v = rng.normal(size=(n, dim))
    return v / np.linalg.norm(v, axis=1)[:, None]


def lone_vacancy_lifetime(n):
    x = rng.random((n, 3)) * box
    total = 0.0
    while len(x):
        gap = tree.query(x)[0] - R_O
        keep = gap > SHELL
        x, gap = x[keep], gap[keep]
        total += np.sum(gap**2) / 6
        x = (x + gap[:, None] * directions(len(x), 3)) % box
    return total / n


def two_vacancy_meeting_time(n, side):
    x = rng.random((n, 6)) * side
    total = 0.0
    while len(x):
        sep = x[:, 3:] - x[:, :3]
        sep -= side * np.round(sep / side)
        gap = (np.linalg.norm(sep, axis=1) - R_VV) / np.sqrt(2)
        keep = gap > SHELL
        x, gap = x[keep], gap[keep]
        total += np.sum(gap**2) / 12
        x = x + gap[:, None] * directions(len(x), 6)
    return total / n


def born_pair_fate(n, r):
    """Fraction of pairs that meet, and the mean chance that a survivor
    later reaches the VO made by its partner (estimated from its distance)."""
    first = rng.random((n, 3)) * box
    x = np.hstack([first, first + r * directions(n, 3)])
    met, later = 0, []
    while len(x):
        m = len(x)
        both = np.vstack([x[:, :3], x[:, 3:]]) % box
        near = tree.query(both)[0] - R_O
        gap_ox = np.minimum(near[:m], near[m:])
        sep = np.linalg.norm(x[:, 3:] - x[:, :3], axis=1)
        gap_vv = (sep - R_VV) / np.sqrt(2)
        hit_vv = gap_vv <= SHELL
        hit_ox = (gap_ox <= SHELL) & ~hit_vv
        met += int(hit_vv.sum())
        s = sep[hit_ox]
        later.extend(R_O / s * np.exp(-(s - R_O) / L))
        keep = ~(hit_vv | hit_ox)
        x = x[keep]
        gap = np.minimum(gap_ox, gap_vv)[keep]
        x = x + gap[:, None] * directions(len(x), 6)
    return met / n, float(np.mean(later))


life_walk = lone_vacancy_lifetime(6000)
# allowance: sampling error 1-2 percent, early-time capture about 4 percent
assert abs(life_walk / L**2 - 1) < 0.10

side = 40.0
meet_walk = two_vacancy_meeting_time(4000, side)
meet_formula = side**3 / (4 * np.pi * R_VV * 2)
# allowance: finite-box shift about 6 percent plus sampling error
assert abs(meet_walk / meet_formula - 1) < 0.12

p_walk_near, later_VO = born_pair_fate(2000, birth_sep)
far_sep = 6.0
p_walk_far, _ = born_pair_fate(7000, far_sep)
# allowance: about four standard errors, including early-time capture
assert abs(p_walk_near - meet_probability(birth_sep)) < 0.035
assert abs(p_walk_far - meet_probability(far_sep)) < 0.015
assert p_walk_far < R_VV / far_sep - 0.02     # oxygen really screens meetings

# ---------------- radial equation by finite differences ----------------
h = 0.02
r = R_VV + h * np.arange(1, 10000)
loss_over_diffusion = (2 * K_O * oxygen) / (2 * D) * NM**2
bands = np.zeros((3, len(r)))
bands[0, 1:] = (1 / h**2 + 1 / (r * h))[:-1]
bands[1] = -2 / h**2 - loss_over_diffusion
bands[2, :-1] = (1 / h**2 - 1 / (r * h))[1:]
rhs = np.zeros(len(r))
rhs[0] = -(1 / h**2 - 1 / (r[0] * h))
p_grid = solve_banded((1, 1), bands, rhs)
for sep in (1.5, birth_sep, far_sep, 15.0):
    assert abs(np.interp(sep, r, p_grid) / meet_probability(sep) - 1) < 2e-3


# ---------------- rate equations with oxygen depletion and V2O -------------
def evolve(ox, rate, duration, start=(0.0, 0.0, 0.0, 0.0)):
    def slope(t, y):
        v, vo, v2, v2o = y
        free_ox = ox - vo - v2o
        to_ox, to_vo, to_v2 = K_O * v * free_ox, K_O * v * vo, K_VV * v * v
        return [rate - to_ox - to_vo - 2 * to_v2, to_ox - to_vo, to_v2, to_vo]
    sol = solve_ivp(slope, (0, duration), start, method="Radau",
                    rtol=1e-8, atol=1.0)
    assert sol.success
    return sol.y[:, -1]


runs = {ox: evolve(ox, G, exposure) for ox in (1e18, 1e17, 1e16)}
ratios = {ox: y[2] / y[1] for ox, y in runs.items()}
for ox in (1e18, 1e17):        # allowance: up to 1 percent of oxygen is used
    assert abs(ratios[ox] / steady_ratio(ox) - 1) < 0.03
assert abs(runs[1e18][0] / (G * tau) - 1) < 0.01

bound = R_VV / R_O * N / (2 * oxygen)
sudden = evolve(oxygen, 0.0, 40 * tau, (N, 0.0, 0.0, 0.0))
sudden_ratio = sudden[2] / N
assert abs(sudden_ratio / bound - 1) < 0.01
pulse_end = evolve(oxygen, N / tau, tau)
pulse = evolve(oxygen, 0.0, 40 * tau, pulse_end)
pulse_ratio = pulse[2] / N
assert 0.5 * bound < pulse_ratio < bound
assert ratios[1e18] < bound

# ---------------- vacancies born in the same recoil ----------------
p_birth = meet_probability(birth_sep)
V2_born = pair_fraction * p_birth / 2
VO_born = 1 - pair_fraction * p_birth
born_ratio = V2_born / VO_born
V2O_born = pair_fraction / 2 * (1 - p_birth) * later_VO
assert pair_fraction * p_birth < 2 / 3 and born_ratio < 1

# ---------------- sizes of neglected effects ----------------
eps_Si, donors = 11.7, 1e15
onsager = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_Si
                        * const.k * T) * 1e9
donor_share = onsager * donors / (R_O * oxygen)
D_oxygen = 0.1 * np.exp(-2.5 / (kB * T))
VO_breakup = 1e13 * np.exp(-2.0 / (kB * T))
E_low = 0.18
ratio_low_barrier = steady_ratio(oxygen, diffusivity(T, E_low))
T_cold = 150.0
tau_cold = tau * D / diffusivity(T_cold)
assert donor_share < 0.1 and D_oxygen < 1e-6 * D
assert VO_breakup * exposure < 1e-6


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("temperature", T, "K")
show("oxygen density", oxygen, "cm^-3")
show("electron flux", flux, "cm^-2 s^-1")
show("surviving vacancies per electron path", yield_per_cm, "cm^-1")
show("exposure", exposure, "s")
show("vacancy generation rate G", G, "cm^-3 s^-1")
show("total migrating vacancies N", N, "cm^-3")
show("capture radius R_O", R_O, "nm")
show("capture radius R_VV", R_VV, "nm")
show("diffusivity prefactor", D0, "cm^2/s")
show("vacancy migration energy", E_mig, "eV")
show("vacancy diffusivity D", D, "cm^2/s")
show("capture coefficient K_O", K_O, "cm^3/s")
show("pair coefficient K_VV", K_VV, "cm^3/s")
show("vacancy lifetime tau", tau, "s")
show("steady free-vacancy density", G * tau, "cm^-3")
show("capture length L", L, "nm")
show("walk lifetime / formula", life_walk / L**2)
show("two-walker meeting time / formula", meet_walk / meet_formula)
for ox in ratios:
    print(f"V2/VO at O={ox:.0e} cm^-3: rate equations {ratios[ox]:.4g},"
          f" steady law {steady_ratio(ox):.4g}")
show("VO after exposure, O=1e18", runs[1e18][1], "cm^-3")
show("uncorrelated V2 after exposure, O=1e18", runs[1e18][2], "cm^-3")
show("upper bound on V2/N, any dose history, constant K_O and K_VV", bound)
show("V2/N, sudden release", sudden_ratio)
show("V2/N, pulse of length tau", pulse_ratio)
show("fraction f born in pairs", pair_fraction)
show("birth separation", birth_sep, "nm")
show("meeting probability p, formula", p_birth)
show("meeting probability p, walk", p_walk_near)
show("test separation", far_sep, "nm")
show("p at test separation, formula", meet_probability(far_sep))
show("p at test separation, walk", p_walk_far)
show("p at test separation, no oxygen", R_VV / far_sep)
show("f times p (must be below 2/3)", pair_fraction * p_birth)
show("V2 from same-recoil pairs / all VO", born_ratio)
show("all VO / V2 from same-recoil pairs", 1 / born_ratio)
show("neglected: V2O/VO from accumulated VO", runs[1e18][3] / runs[1e18][1])
show("neglected: V2O per vacancy, same recoil", V2O_born)
show("neglected: assumed charged donor density", donors, "cm^-3")
show("neglected: Coulomb capture radius", onsager, "nm")
show("neglected: donor/oxygen capture rate", donor_share)
show("neglected: oxygen/vacancy diffusivity", D_oxygen / D)
show("neglected: VO breakup rate", VO_breakup, "s^-1")
show("lower migration energy (n-type)", E_low, "eV")
show("steady V2/VO with lower energy", ratio_low_barrier)
show("cold temperature", T_cold, "K")
show("vacancy lifetime when cold", tau_cold, "s")
print("done: every assertion held")
```

Output:

```
temperature: 300 K
oxygen density: 1e+18 cm^-3
electron flux: 1e+13 cm^-2 s^-1
surviving vacancies per electron path: 0.1 cm^-1
exposure: 1000 s
vacancy generation rate G: 1e+12 cm^-3 s^-1
total migrating vacancies N: 1e+15 cm^-3
capture radius R_O: 0.5 nm
capture radius R_VV: 0.8 nm
diffusivity prefactor: 0.001 cm^2/s
vacancy migration energy: 0.45 eV
vacancy diffusivity D: 2.756e-11 cm^2/s
capture coefficient K_O: 1.732e-17 cm^3/s
pair coefficient K_VV: 2.771e-17 cm^3/s
vacancy lifetime tau: 0.05774 s
steady free-vacancy density: 5.774e+10 cm^-3
capture length L: 12.62 nm
walk lifetime / formula: 0.9604
two-walker meeting time / formula: 0.958
V2/VO at O=1e+18 cm^-3: rate equations 9.248e-08, steady law 9.239e-08
V2/VO at O=1e+17 cm^-3: rate equations 9.329e-06, steady law 9.239e-06
V2/VO at O=1e+16 cm^-3: rate equations 0.001017, steady law 0.0009239
VO after exposure, O=1e18: 9.989e+14 cm^-3
uncorrelated V2 after exposure, O=1e18: 9.238e+07 cm^-3
upper bound on V2/N, any dose history, constant K_O and K_VV: 0.0008
V2/N, sudden release: 0.0007983
V2/N, pulse of length tau: 0.0005875
fraction f born in pairs: 0.1
birth separation: 3 nm
meeting probability p, formula: 0.224
meeting probability p, walk: 0.225
test separation: 6 nm
p at test separation, formula: 0.08829
p at test separation, walk: 0.08643
p at test separation, no oxygen: 0.1333
f times p (must be below 2/3): 0.0224
V2 from same-recoil pairs / all VO: 0.01146
all VO / V2 from same-recoil pairs: 87.29
neglected: V2O/VO from accumulated VO: 0.0005001
neglected: V2O per vacancy, same recoil: 0.0007167
neglected: assumed charged donor density: 1e+15 cm^-3
neglected: Coulomb capture radius: 4.761 nm
neglected: donor/oxygen capture rate: 0.009521
neglected: oxygen/vacancy diffusivity: 3.643e-33
neglected: VO breakup rate: 2.52e-21 s^-1
lower migration energy (n-type): 0.18 eV
steady V2/VO with lower energy: 2.69e-12
cold temperature: 150 K
vacancy lifetime when cold: 2.095e+06 s
done: every assertion held
```
